# Dipole Repulsion on a Square Lattice and Zero-Coverage Adsorption Energies: verification in Python

```python
"""Dipole repulsion on a square lattice and zero-coverage extrapolation.

Result under test: for one adsorbate per L x L cell on a perfect metal,
    E(L) = E0 + C/L^3 - D/L^5 - F/L^6 + ...,   C = k p^2 S3,
so two cells give E0 = (L2^3 E2 - L1^3 E1)/(L2^3 - L1^3) to leading order.
In free space the coefficient is C/2.
Symbols: k = e^2/(4 pi eps0) in eV nm; p = charge times height above the
image plane, in e nm; S3, S5 = sums of (m^2+n^2)^(-3/2), (m^2+n^2)^(-5/2)
over all nonzero lattice points. Lengths are in nm, energies in eV.
The model adsorbate has charge +e and a vertical spring.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import ellipkm1

k = const.e / (4 * np.pi * const.epsilon_0) * 1e9
debye_per_e_nm = const.e * 1e-9 / (1e-21 / const.c)

# Rough, round inputs in the regime of potassium on Cu(100)
spacing = 0.255
height0 = 0.12
spring = 180.0
E0_true = -2.0
vacuum_gap = 1.5
force_dipole = 1.0
young_GPa = 130.0

# One quadrant; fourfold rotation generates every nonzero lattice point
N = 200
m, n = np.meshgrid(np.arange(1, N + 1), np.arange(0, N + 1), indexing="ij")
r2 = (m**2 + n**2).astype(float)
r = np.sqrt(r2)
tail3 = 4 * np.sqrt(2) / (N + 0.5)


def closed_sum(s):
    """Nonzero-point sum of (m^2+n^2)^(-s) from zeta and beta functions."""
    s = mp.mpf(s)
    beta = 4**(-s) * (mp.zeta(s, mp.mpf(1) / 4) - mp.zeta(s, mp.mpf(3) / 4))
    return float(4 * mp.zeta(s) * beta)


S3, S5 = closed_sum(1.5), closed_sum(2.5)
S3_block = 4 * np.sum(r**-3)
S3_direct = S3_block + tail3
S5_direct = 4 * np.sum(r**-5)
assert abs(S3_direct - S3) < 1e-6
assert abs(S5_direct - S5) < 1e-6

# Free-space pair: four explicit Coulomb terms of two upright dipoles
pair_r, length = 1.0, 0.01
pair_free = k * (2 / pair_r - 2 / np.hypot(pair_r, length))
assert abs(pair_free / (k * length**2 / pair_r**3) - 1) < 2e-4


def induced_potential(distance, height):
    """Potential of the induced surface charge, integrated ring by ring."""
    def ring(s):
        sigma = -height / (2 * np.pi * (s*s + height**2)**1.5)
        far2 = (distance + s)**2 + height**2
        near2 = (distance - s)**2 + height**2
        return sigma * s * 4 * ellipkm1(near2 / far2) / np.sqrt(far2)
    edges = [0, height, 5 * height, distance / 2, distance,
             2 * distance, 10 * distance, np.inf]
    return sum(quad(ring, a, b, epsabs=1e-12, epsrel=1e-11, limit=200)[0]
               for a, b in zip(edges[:-1], edges[1:]))


# Pair on metal: induced charge integral against the image and dipole laws
pair_r = 20 * height0
phi_induced = induced_potential(pair_r, height0)
assert abs(phi_induced + 1 / np.hypot(pair_r, 2 * height0)) < 1e-8
pair_metal = k * (1 / pair_r + phi_induced)
dipole_pair = 2 * k * height0**2 / pair_r**3
metal_factor = 2 * pair_metal / dipole_pair
assert abs(pair_metal / dipole_pair - (1 - 3 * height0**2 / pair_r**2)) < 2e-4

# Work-function dipole: explicit potential of charges and images far outside
L_test = 1.0
z = 3 * L_test
upper, lower = z - height0, z + height0
far_potential = k * (1 / upper - 1 / lower)
far_potential += 4 * k * np.sum(1 / np.sqrt(r2 * L_test**2 + upper**2)
                               - 1 / np.sqrt(r2 * L_test**2 + lower**2))
far_potential += k * 2 * z * height0 * tail3 / L_test**3
step_formula = 4 * np.pi * k * height0 / L_test**2
assert abs(far_potential / step_formula - 1) < 1e-5


def lattice_energy(height, L):
    """Repulsion per adsorbate from all other charges and their images."""
    h = 4 * height**2 / L**2
    s = np.sqrt(r2 + h)
    total = 4 * np.sum(h / (r * s * (r + s))) + 0.5 * h * tail3
    return 0.5 * k * total / L


def relaxed(L, stiffness=spring):
    """Energy and height after all adsorbates relax vertically together."""
    def energy(height):
        return (0.5 * stiffness * (height - height0)**2
                + lattice_energy(height, L))
    fit = minimize_scalar(energy, bounds=(0.01, 0.15), method="bounded",
                          options={"xatol": 1e-12})
    assert fit.success
    return fit.fun, fit.x


def intercept(L1, E1, L2, E2):
    return (L2**3 * E2 - L1**3 * E1) / (L2**3 - L1**3)


volume = k / spring
C = k * height0**2 * S3
D = 3 * k * height0**4 * S5
F = 2 * volume * S3 * C

# Expansion and depolarization against the full relaxed charge lattice
L_big = 10.0
expansion = C / L_big**3 - D / L_big**5 - F / L_big**6
assert abs(relaxed(L_big)[0] - expansion) < 0.01 * F / L_big**6


def error_parts(L1, L2):
    finite = D * (L1**-2 - L2**-2) / (L2**3 - L1**3)
    polar = F / (L1**3 * L2**3)
    return finite, polar


La, Lb = 20 * spacing, 24 * spacing
large_error = intercept(La, relaxed(La)[0], Lb, relaxed(Lb)[0])
assert abs(large_error / sum(error_parts(La, Lb)) - 1) < 0.02

# Model supercell data and extrapolations
cells = [3, 4, 5, 6]
L = {j: j * spacing for j in cells}
results = {j: relaxed(L[j]) for j in cells}
E = {j: E0_true + results[j][0] for j in cells}
d = {j: results[j][1] for j in cells}
p6_formula = height0 / (1 + 2 * volume * S3 / L[6]**3)
assert abs(d[6] / p6_formula - 1) < 2e-3

E0_two = intercept(L[5], E[5], L[6], E[6])
error_two = E0_two - E0_true
finite_part, polar_part = error_parts(L[5], L[6])
# Omitted higher powers matter at these practical cell sizes
assert abs(error_two / (finite_part + polar_part) - 1) < 0.30
assert abs(error_two) < 0.1 * (E[6] - E0_true)

x = np.array([L[j]**-3 for j in (4, 5, 6)])
matrix = np.column_stack([np.ones(3), x, x**2])
E0_three = np.linalg.solve(matrix, np.array([E[j] for j in (4, 5, 6)]))[0]
error_three = E0_three - E0_true
assert abs(error_three) < abs(error_two)

slope = (E[5] - E[6]) / (L[5]**-3 - L[6]**-3)
p_slope = np.sqrt(slope / (k * S3))
p_wrong = np.sqrt(2 * slope / (k * S3))
assert abs(p_slope / height0 - 1) < 0.10

# Fixed height removes depolarization and isolates finite-height error
error_rigid = intercept(L[5], lattice_energy(height0, L[5]),
                        L[6], lattice_energy(height0, L[6]))
assert abs(error_rigid / finite_part - 1) < 0.10
assert error_rigid < 0.5 * error_two


def sheet_energy(periodic, area):
    """Finite-difference energy of a charge sheet in the vacuum gap."""
    points = 100
    step = vacuum_gap / points
    size = points - 1 if periodic else points
    A = (np.diag(-2 * np.ones(size)) + np.diag(np.ones(size - 1), 1)
         + np.diag(np.ones(size - 1), -1))
    if not periodic:
        A[-1, -1] = -1
    source = np.zeros(size)
    index = round(height0 / step) - 1
    source[index] = -4 * np.pi * k * step / area
    return 0.5 * np.linalg.solve(A, source)[index]


def missing_correction(height, cell):
    return -2 * np.pi * k * height**2 / (cell**2 * vacuum_gap)


sheet_shift = sheet_energy(True, L[5]**2) - sheet_energy(False, L[5]**2)
assert abs(sheet_shift / missing_correction(height0, L[5]) - 1) < 1e-8
shift5 = missing_correction(d[5], L[5])
shift6 = missing_correction(d[6], L[6])
E0_uncorrected = intercept(L[5], E[5] + shift5, L[6], E[6] + shift6)

# Sizes of other neglected or uncertain effects
error_soft = intercept(L[5], relaxed(L[5], spring / 2)[0],
                       L[6], relaxed(L[6], spring / 2)[0])
young = young_GPa * 1e9 * 1e-27 / const.e
elastic_ratio = force_dipole**2 / young / (2 * k * height0**2)
breakdown = 2 * volume * S3 / (2 * spacing)**3

print(f"Coulomb constant k = {k:.5f} eV nm")
print(f"S3 block sum, N={N}: {S3_block:.6f}; outside: {tail3:.6f}")
print(f"S3 direct total = {S3_direct:.6f}; closed form = {S3:.6f}")
print(f"S5 closed form = {S5:.6f}")
print(f"Metal pair energy / free-space dipole law = {metal_factor:.4f}")
print(f"  at separation {pair_r:.2f} nm")
print(f"Surface spacing = {spacing:.3f} nm; height = {height0:.3f} nm")
print(f"Spring = {spring:.1f} eV/nm^2; chosen E0 = {E0_true:.4f} eV")
print(f"Isolated dipole = {height0:.4f} e nm"
      f" = {height0 * debye_per_e_nm:.3f} D")
print(f"Polarizability volume = {volume:.6f} nm^3")
print(f"C = {C:.6f} eV nm^3")
print(f"D = {D:.6f} eV nm^5")
print(f"F = {F:.6f} eV nm^6")
for j in cells:
    work_change = -4 * np.pi * k * d[j] / L[j]**2
    print(f"{j}x{j}: L={L[j]:.3f} nm, L^-3={L[j]**-3:.6f} nm^-3")
    print(f"  E={E[j]:.6f} eV, p={d[j]:.5f} e nm,"
          f" work-function change={work_change:.3f} eV")
print(f"6x6 dipole from depolarization formula = {p6_formula:.5f} e nm")
print(f"6x6 energy minus true E0 = {1000*(E[6]-E0_true):.2f} meV")
print(f"Two-cell (5,6) intercept = {E0_two:.6f} eV")
print(f"Two-cell error = {1000*error_two:.2f} meV")
print(f"Predicted finite-height part = {1000*finite_part:.2f} meV")
print(f"Predicted depolarization part = {1000*polar_part:.2f} meV")
print(f"Rigid-height intercept error = {1000*error_rigid:.2f} meV")
print(f"Three-cell (4,5,6) intercept = {E0_three:.6f} eV")
print(f"Three-cell error = {1000*error_three:.2f} meV")
print(f"Two-cell slope = {slope:.6f} eV nm^3")
print(f"Dipole from slope, metal formula = {p_slope:.5f} e nm"
      f" = {p_slope * debye_per_e_nm:.3f} D")
print(f"Dipole from slope, free-space formula = {p_wrong:.5f} e nm")
print(f"Vacuum gap = {vacuum_gap:.2f} nm")
print(f"Missing dipole correction, 5x5 = {1000*shift5:.2f} meV")
print(f"Missing dipole correction, 6x6 = {1000*shift6:.2f} meV")
print(f"Intercept without dipole correction = {E0_uncorrected:.6f} eV")
print(f"Its error = {1000*(E0_uncorrected-E0_true):.2f} meV")
print(f"Two-cell error at doubled polarizability = {1000*error_soft:.2f} meV")
print(f"Elastic inputs: A={force_dipole:.1f} eV, Y={young_GPa:.0f} GPa")
print(f"Elastic / dipole pair scale, elastic prefactor left out = {elastic_ratio:.3f}")
print(f"2x2 depolarization parameter 2 v S3/L^3 = {breakdown:.3f}")
print("OK")
```

Printed output:

```
Coulomb constant k = 1.43996 eV nm
S3 block sum, N=200: 9.005408; outside: 0.028214
S3 direct total = 9.033622; closed form = 9.033622
S5 closed form = 5.090258
Metal pair energy / free-space dipole law = 1.9851
  at separation 2.40 nm
Surface spacing = 0.255 nm; height = 0.120 nm
Spring = 180.0 eV/nm^2; chosen E0 = -2.0000 eV
Isolated dipole = 0.1200 e nm = 5.764 D
Polarizability volume = 0.008000 nm^3
C = 0.187317 eV nm^3
D = 0.004560 eV nm^5
F = 0.027074 eV nm^6
3x3: L=0.765 nm, L^-3=2.233653 nm^-3
  E=-1.689294 eV, p=0.09174 e nm, work-function change=-2.837 eV
4x4: L=1.020 nm, L^-3=0.942322 nm^-3
  E=-1.847070 eV, p=0.10606 e nm, work-function change=-1.845 eV
5x5: L=1.275 nm, L^-3=0.482469 nm^-3
  E=-1.916531 eV, p=0.11236 e nm, work-function change=-1.251 eV
6x6: L=1.530 nm, L^-3=0.279207 nm^-3
  E=-1.950186 eV, p=0.11543 e nm, work-function change=-0.892 eV
6x6 dipole from depolarization formula = 0.11535 e nm
6x6 energy minus true E0 = 49.81 meV
Two-cell (5,6) intercept = -1.996416 eV
Two-cell error = 3.58 meV
Predicted finite-height part = 0.57 meV
Predicted depolarization part = 3.65 meV
Rigid-height intercept error = 0.54 meV
Three-cell (4,5,6) intercept = -1.999366 eV
Three-cell error = 0.63 meV
Two-cell slope = 0.165574 eV nm^3
Dipole from slope, metal formula = 0.11282 e nm = 5.419 D
Dipole from slope, free-space formula = 0.15955 e nm
Vacuum gap = 1.50 nm
Missing dipole correction, 5x5 = -46.85 meV
Missing dipole correction, 6x6 = -34.33 meV
Intercept without dipole correction = -2.013557 eV
Its error = -13.56 meV
Two-cell error at doubled polarizability = 6.08 meV
Elastic inputs: A=1.0 eV, Y=130 GPa
Elastic / dipole pair scale, elastic prefactor left out = 0.030
2x2 depolarization parameter 2 v S3/L^3 = 1.090
OK
```
